**McMillan–Rowell inversion at $T=0$ with an exact functional derivative**

The program inverts the tunnelling density of states $N(\omega)=\mathrm{Re}[\omega/\sqrt{\omega^2-\Delta^2}]$ and the gap edge $\Delta_0=\Delta(\Delta_0)$ of isotropic Eliashberg theory for the spectral function $\alpha^2F=\sum_ba_bB_b$ (odd-extended Gaussians $B_b$) and the Coulomb pseudopotential $\mu^*$, using damped Newton steps with $J=\partial N/\partial a$ from implicit differentiation. The edge condition fixes $c=\mu^*S$, where $S=\int_0^{\omega_c}\Delta/\sqrt{\nu^2+\Delta^2}\,d\nu$ on the imaginary axis, and only $c$ is independent of the cutoff $\omega_c$. It asserts agreement of the Faddeeva kernel with quadrature, of the $T=0$ solver with a separate Matsubara solver at two cutoffs, of the real-axis solution with two dispersion relations, and of $J$ and $\partial\mu^*/\partial a$ with finite differences. It also asserts full rank of $J$ for the full window, a convergence order above 1.5, one solution from four starts, recovery from fine-grid data by Newton and by direct linear inversion, noise propagation consistent with Monte Carlo, a poor spectrum at small residual for a short window, and a raised residual for a wrong edge. For peaks at 5 and 10 meV, $\mu^*=0.12$ and $\omega_c=60$ meV, the output gives $\lambda=1.4527$ and $\Delta_0=1.5575$ meV, and the inversion returns $\lambda=1.4525$, $\mu^*=0.11998$ with a maximum $\alpha^2F$ error of $5\times10^{-5}$. A window ending 7 meV above the edge fits to rms $5\times10^{-6}$ with an $\alpha^2F$ error of 0.68, and with an edge 1 % too high a refit capped at 30 iterations stops at $\mu^*=0.1085$ with rms $8.8\times10^{-4}$.

## Verification by program

```python
# McMillan-Rowell inversion at T = 0 (isotropic Eliashberg theory, energies in meV).
# Result under test: damped Newton steps with the exact functional derivative dN/da recover
# alpha2F = sum_b a_b B_b and mu* from N(w) = Re[w/sqrt(w^2-D^2)] and the gap edge d0 = D(d0);
# the answer is unique in the basis for a full window, only c = mu* S is cutoff independent,
# and a window ending below the phonon top leaves alpha2F undetermined in practice.
# Symbols: D gap function, Z renormalisation, phi = D Z, lam(z) = int 2W a2F(W)/(W^2-z^2) dW,
# g = D/sqrt(nu^2+D^2), h = nu/sqrt(nu^2+D^2) at z = i nu, S = int_0^wc g dnu,
# G = D/s, H = x/s, s = sqrt(x^2-D^2) on the real axis, B_b odd-extended Gaussians.
# Real axis: phi = int g Re lam(w+i nu) - c + i pi int_0^w a2F(w-x) G(x) dx,
#            w Z = w + int h Im lam(w+i nu) + i pi int_0^w a2F(w-x) H(x) dx.
import numpy as np
from scipy.special import wofz
from scipy.optimize import brentq
from scipy import constants
np.seterr(all="ignore")
PI, R2 = np.pi, np.sqrt(2.0)
cat = np.concatenate

def gl(edges, n):
    t, w = np.polynomial.legendre.leggauss(n)
    lo, hi = np.asarray(edges[:-1], float)[:, None], np.asarray(edges[1:], float)[:, None]
    return (0.5*(lo+hi) + 0.5*(hi-lo)*t).ravel(), (0.5*(hi-lo)*w).ravel()

def imag_grid(n):
    nu, w = gl([0, 1, 2.5, 5, 9, 14, 20, 28, 36, 44, 52, 60, 75, 90, 105, 120, 135, 150, 200, 300], n)
    u, wu = gl([0, 1], n)
    return cat([nu, 300/u]), cat([w, 300*wu/u**2])

def real_grid(d0, xmax, npan):
    t, w = gl([0, np.sqrt(d0)], 12)
    xs, ws = [d0 - t**2], [2*t*w]
    if npan:
        t, w = gl([0, 1], 10)
        x, wx = gl(np.linspace(d0+1, xmax, npan+1), 8)
        xs += [d0 + t**2, x]; ws += [2*t*w, wx]
    return cat(xs), cat(ws), 12

def bump(om, c, s):
    return np.where(om > 0, np.exp(-(om-c)**2/(2*s*s)) - np.exp(-(om+c)**2/(2*s*s)), 0.0)
def lam_imag(y, c, s):
    return 2*PI*wofz((c + 1j*np.abs(y))/(R2*s)).imag
def lam_upper(z, c, s):
    return 1j*PI*(wofz((z-c)/(R2*s)) - wofz((z+c)/(R2*s)))

class Model:
    """Eliashberg solver with the edge pinned at d0; targets: imag nodes, real nodes, edge, data."""
    def __init__(self, cen, wid, d0, xmax, npan, n_im, xdata):
        self.cen, self.wid = np.array(cen)[:, None, None], np.array(wid)[:, None, None]
        self.d0, self.xd = d0, np.asarray(xdata, float)
        self.nu, self.wn = imag_grid(n_im)
        self.x, self.wx, self.nsub = real_grid(d0, xmax, npan)
        self.ni, self.nr = len(self.nu), len(self.x)
        self.e = self.ni + self.nr
        xt = cat([self.x, [d0], self.xd])
        Ai, Bi = self.kern_imag(self.nu)
        lam = lam_upper(xt[:, None] + 1j*self.nu, self.cen, self.wid)
        self.A = cat([Ai, self.wn*lam.real], axis=1)
        self.B = cat([Bi, self.wn*lam.imag/xt[:, None]], axis=1)
        Cr = PI*self.wx*bump(xt[:, None] - self.x, self.cen, self.wid)
        self.C = cat([np.zeros((len(cen), self.ni, self.nr)), Cr], axis=1)
        self.invx = cat([np.zeros(self.ni), 1/xt])
    def kern_imag(self, nt):
        lm = lam_imag(nt[:, None] - self.nu, self.cen, self.wid)
        lp = lam_imag(nt[:, None] + self.nu, self.cen, self.wid)
        return 0.5*self.wn*(lm+lp), 0.5*self.wn*(lm-lp)/nt[:, None]
    def roots(self, di, dr):
        s = np.sqrt(self.x**2 - dr**2)
        k = self.nsub
        s[:k] = 1j*np.sqrt(dr[:k].real**2 - self.x[:k]**2)
        return np.sqrt(self.nu**2 + di**2), s
    def S(self, di, wc):
        return np.sum((self.wn*di/np.sqrt(self.nu**2 + di**2))[self.nu < wc])
    def solve(self, a, old=None):
        A, B, C = np.tensordot(a, self.A, 1), np.tensordot(a, self.B, 1), 1j*np.tensordot(a, self.C, 1)
        di = np.full(self.ni, self.d0) if old is None else old["di"]
        dr = np.full(self.nr, self.d0 + 0j) if old is None else old["dr"]
        for _ in range(400):
            R, s = self.roots(di, dr)
            phi = A@(di/R) + C@(dr/s)
            z = 1 + B@(self.nu/R) + self.invx*(C@(self.x/s))
            c = (phi[self.e] - self.d0*z[self.e]).real
            D = (phi - c)/z
            ndi, ndr = D[:self.ni].real, D[self.ni:self.e].copy()
            ndr[:self.nsub] = ndr[:self.nsub].real
            err = max(np.abs(ndi-di).max(), np.abs(ndr-dr).max())
            if not np.all(np.isfinite(D)):
                return None
            if err < 1e-12:
                N = (self.xd/np.sqrt(self.xd**2 - D[self.e+1:]**2)).real
                return dict(di=ndi, dr=ndr, c=c, z=z, D=D, N=N, mu=c/self.S(ndi, WC), k=(A, B, C))
            di, dr = di + 0.6*(ndi-di), dr + 0.6*(ndr-dr)
        return None
    def dF_da(self, di, dr, D):
        R, s = self.roots(di, dr)
        return (self.A@(di/R) + 1j*(self.C@(dr/s))
                - D*(self.B@(self.nu/R) + 1j*self.invx*(self.C@(self.x/s)))).T
    def jac(self, st):
        di, dr, D, z, e = st["di"], st["dr"], st["D"], st["z"], self.e
        A, B, C = st["k"]
        R, s = self.roots(di, dr)
        dg, dh = self.nu**2/R**3, -self.nu*di/R**3
        M = np.hstack([A*dg - D[:, None]*B*dh,
                       C*(self.x**2/s**3) - (D*self.invx)[:, None]*C*(self.x*dr/s**3),
                       -np.ones((len(D), 1))])
        M[np.arange(e), np.arange(e)] -= z[:e]
        L = self.dF_da(di, dr, D)
        du = -np.linalg.solve(M[:e+1], L[:e+1])
        dD = (M[e+1:]@du + L[e+1:])/z[e+1:, None]
        Dd = D[e+1:]
        J = ((self.xd*Dd/np.sqrt(self.xd**2 - Dd**2)**3)[:, None]*dD).real
        S = self.S(di, WC)
        dS = (self.wn*dg*(self.nu < WC))@du[:self.ni].real
        return J, du[e].real/S - st["c"]*dS/S**2
    def gap_imag(self, a, st, nt):
        A, B = self.kern_imag(nt)
        R = np.sqrt(self.nu**2 + st["di"]**2)
        return (a@(A@(st["di"]/R)) - st["c"])/(1 + a@(B@(self.nu/R)))

rms = lambda r: np.sqrt(np.mean(r**2))
lsq = lambda M, b: np.linalg.lstsq(M, b, rcond=None)[0]

def invert(m, data, a, rows, target=0.0, maxit=60):
    st = m.solve(a); r = (st["N"] - data)[rows]
    J = m.jac(st)[0][rows]; gam = 0.1*np.linalg.norm(J, 2); n = 0
    for n in range(1, maxit+1):
        if rms(r) < target or np.abs(basis@lsq(J, -r)).max() < 1e-7:
            break
        step = lsq(np.vstack([J, gam*np.eye(len(a))]), cat([-r, np.zeros(len(a))]))
        tr = m.solve(a + step, st)
        if tr is not None and rms((tr["N"] - data)[rows]) < rms(r):
            a, st, gam = a + step, tr, gam/3
            r = (st["N"] - data)[rows]; J = m.jac(st)[0][rows]
        else:
            gam *= 4
    return a, st, rms(r), n

# ---------------- model and reference (fine-grid) data
WC, WC2, MU = 60.0, 150.0, 0.12
tc, tw, ta = [5.0, 10.0], [1.0, 0.8], np.array([1.0, 1.0])
truth = lambda om: sum(h*bump(om, c, s) for h, c, s in zip(ta, tc, tw))
om_q, w_q = gl(np.linspace(0, 20, 81), 8)
zt = 6 + 0.3j
err_w = abs(np.sum(w_q*truth(om_q)*2*om_q/(om_q**2 - zt**2))
            - sum(h*lam_upper(zt, c, s) for h, c, s in zip(ta, tc, tw)))
assert err_w < 1e-8
lam_true = np.sum(2*w_q*truth(om_q)/om_q)
def edge_mismatch(d):
    m = Model(tc, tw, d, 0, 0, 9, []); s = m.solve(ta)
    return s["c"] - MU*m.S(s["di"], WC)
d0 = brentq(edge_mismatch, 1.0, 2.5, xtol=1e-12)
bias = np.linspace(1.5, 16, 88); xd = d0 + bias; nd = len(xd)
cen = np.arange(2.0, 14.01, 0.5); wid = np.full(len(cen), 0.5)
om = np.linspace(1, 15, 141)
basis = bump(om[:, None], cen, wid); lam_b = lam_imag(0.0, cen, wid)
work = Model(cen, wid, d0, d0+17, 8, 7, xd)
ref = Model(tc, tw, d0, WC, 39, 9, cat([xd, work.x]))
sr = ref.solve(ta); data = sr["N"][:nd]
assert abs(sr["mu"] - MU) < 1e-8
kelvin = 1e-3*constants.e/constants.k
print(f"peaks {tc} meV, widths {tw} meV, heights {ta.tolist()}, mu* {MU}, wc {WC} meV")
print(f"data {nd} points, w-d0 {bias[0]} to {bias[-1]} meV; basis {len(cen)}, {cen[0]}-{cen[-1]} meV, width {wid[0]} meV")
print(f"nodes imag/real: working {work.ni}/{work.nr}, reference {ref.ni}/{ref.nr}")
print(f"Faddeeva vs quadrature error {err_w:.1e}")
print(f"lambda true {lam_true:.5f}; d0 {d0:.5f} meV = {d0*kelvin:.3f} K; Z(d0) {sr['z'][ref.e].real:.5f}")
print(f"c {sr['c']:.5f} meV, S(wc) {ref.S(sr['di'], WC):.5f} meV")
for k in (9, 21, 39, 51, 63, 87):
    Dk = sr["D"][ref.e+1+k]
    print(f"w-d0 {bias[k]:5.2f} meV: D {Dk.real:.4f}{Dk.imag:+.4f}i meV, N {data[k]:.5f}, "
          f"N_BCS {xd[k]/np.sqrt(xd[k]**2-d0**2):.5f}")

# ---------------- separate Matsubara solver (spacing 2 pi T = 0.6 meV, lam by quadrature)
dn, nm = 0.6, 1000
wn = (np.arange(nm) + 0.5)*dn
ll = (2*w_q*om_q*truth(om_q)/(om_q**2 + (dn*np.arange(2*nm)[:, None])**2)).sum(1)
i, j = np.indices((nm, nm)); Kp, Km = ll[abs(i-j)] + ll[i+j+1], ll[abs(i-j)] - ll[i+j+1]
znorm = 2*np.cumsum(ll[:nm]) - ll[0]
def matsubara(mu, wc):
    D = np.ones(nm)
    for _ in range(400):
        R = np.sqrt(wn**2 + D**2)
        new = 0.5*dn*(Kp@(D/R) - 2*mu*np.sum((D/R)[wn < wc]))/(1 + 0.5*dn*(znorm + Km@(wn/R - 1))/wn)
        if np.abs(new - D).max() < 1e-10:
            return new
        D = new
    raise RuntimeError("Matsubara iteration did not converge")
gap0 = ref.gap_imag(ta, sr, wn[:50]); mu2 = sr["c"]/ref.S(sr["di"], WC2)
e1, e2 = (np.abs(matsubara(m_, w_)[:50] - gap0).max() for m_, w_ in ((MU, WC), (mu2, WC2)))
assert e1 < 5e-4 and e2 < 5e-4      # Matsubara sum is truncated at 600 meV
print(f"Matsubara T {dn/(2*PI):.4f} meV: max gap difference {e1:.1e} meV")
print(f"cutoff {WC2} meV: mu* {mu2:.5f}, max gap difference {e2:.1e} meV")
print(f"1/mu*(wc)-1/mu*(wc2) {1/MU-1/mu2:.4f}; ln(wc2/wc) {np.log(WC2/WC):.4f}")

# ---------------- dispersion relations, real axis -> imaginary axis
_, s = ref.roots(sr["di"], sr["dr"]); Nx, Gx, Dend = (ref.x/s).real, (sr["dr"]/s).real, sr["dr"][-1]
nt = np.array([1.0, 2.0, 5.0]); Dn = ref.gap_imag(ta, sr, nt)
h = 1 + 2*nt/PI*((ref.wx*(Nx-1)/(ref.x**2 + nt[:, None]**2)).sum(1) + (Dend**2).real/(6*WC**3))
Dkk = nt*np.sqrt(1/h**2 - 1)
gk = 2/PI*(ref.wx*Gx*ref.x/(ref.x**2 + nt[:, None]**2)).sum(1); gd = Dn/np.sqrt(nt**2 + Dn**2)
eg = abs(gk[0] - gk[2] + 2/PI*Dend.real*(nt[2]**2 - nt[0]**2)/(3*WC**3) - gd[0] + gd[2])
assert np.abs(Dkk - Dn).max() < 3e-4 and eg < 1e-4
print("D(i nu), nu=1,2,5 meV: solver", np.round(Dn, 5), "from N", np.round(Dkk, 5), "meV")
print(f"g(1)-g(5) dispersion error {eg:.1e}; mu* for real-axis cutoff {sr['c']/np.sum(ref.wx*Gx):.5f}")

# ---------------- functional derivative against finite differences
a0 = lsq(basis, truth(om)); s0 = work.solve(a0); J, dmu = work.jac(s0); full = np.arange(nd)
eJ = em = 0.0
for b in range(0, len(cen), 4):
    v = np.zeros(len(cen)); v[b] = 1e-4
    p, q = work.solve(a0+v, s0), work.solve(a0-v, s0)
    eJ = max(eJ, np.abs((p["N"]-q["N"])/2e-4 - J[:, b]).max()); em = max(em, abs((p["mu"]-q["mu"])/2e-4 - dmu[b]))
assert eJ < 1e-4*np.abs(J).max() and em < 1e-4*np.abs(dmu).max()
print(f"max|J| {np.abs(J).max():.4f}, FD error {eJ:.1e}; max|dmu/da| {np.abs(dmu).max():.4f}, FD error {em:.1e}")
cut = np.where(bias < 7.001)[0]
sv, svc = np.linalg.svd(J, compute_uv=False), np.linalg.svd(J[cut], compute_uv=False)
assert sv[-1] > 1e-8*sv[0] and len(cut) > len(cen) and svc[-1] < 1e-3*sv[-1]
print(f"singular values full: {sv[0]:.2e} to {sv[-1]:.2e}; window to {bias[cut[-1]]:.1f} meV ({len(cut)} pts): {svc[0]:.2e} to {svc[-1]:.2e}")
print(f"basis projection: max a2F error {np.abs(basis@a0-truth(om)).max():.1e}, lambda {lam_b@a0:.5f}, mu* {s0['mu']:.5f}")

# ---------------- undamped Newton: order of convergence (data inside the basis span)
a = 1.1*a0; st = work.solve(a, s0); hist = [rms(st["N"]-s0["N"])]
print(f"Newton start 1.1*a: mu* {st['mu']:.5f}")
while hist[-1] > 1e-11 and len(hist) < 9:
    a = a + lsq(work.jac(st)[0], s0["N"]-st["N"]); st = work.solve(a, st); hist.append(rms(st["N"]-s0["N"]))
order = max(np.log(hist[k+2]/hist[k+1])/np.log(hist[k+1]/hist[k])
            for k in range(len(hist)-2) if hist[k+2] > 3e-12)
assert hist[-1] < 1e-10 and order > 1.5
print("Newton rms residuals", " ".join(f"{x:.1e}" for x in hist), f"order {order:.2f}")

# ---------------- uniqueness: several starts
rng = np.random.default_rng(1)
starts = {"flat": np.full(len(cen), 0.15), "weak": np.full(len(cen), 0.08),
          "one peak": 0.4*np.exp(-(cen-8)**2/8), "random": rng.uniform(0, 0.3, len(cen))}
for name, a in starts.items():
    mu_s = work.solve(a)["mu"]
    af, sf, r, n = invert(work, s0["N"], a, full, 1e-11)
    ea = np.abs(basis@(af-a0)).max()
    assert ea < 1e-5 and abs(sf["mu"]-s0["mu"]) < 1e-6
    print(f"start {name}: lambda {lam_b@a:.3f}, mu* {mu_s:.3f}; {n} its, a2F error {ea:.1e}, mu* error {abs(sf['mu']-s0['mu']):.1e}")

# ---------------- reference data (other grids, spectrum outside the span)
af, sf, rf, n = invert(work, data, starts["flat"], full)
ea = np.abs(basis@af - truth(om)).max()
assert ea < 0.03 and abs(lam_b@af - lam_true) < 0.02 and abs(sf["mu"] - MU) < 0.005
print(f"reference inversion: {n} its, rms {rf:.1e}, lambda {lam_b@af:.5f}, mu* {sf['mu']:.5f}, max a2F error {ea:.1e}")
di = ref.gap_imag(ta, sr, work.nu); dr = sr["D"][ref.e+1+nd:].copy(); dr[:12] = dr[:12].real
Dall = cat([di, dr, [d0], sr["D"][ref.e+1:ref.e+1+nd]])
Lr = np.hstack([work.dF_da(di, dr, Dall)[work.ni:work.e], -np.ones((work.nr, 1))])
Lr = np.vstack([Lr.real, Lr.imag]); sol = lsq(Lr, cat([dr.real, dr.imag]))
el, mul, cond = np.abs(basis@sol[:-1] - truth(om)).max(), sol[-1]/work.S(di, WC), np.linalg.cond(Lr)
assert el < 0.03 and abs(mul - MU) < 0.005 and cond < 1e8
print(f"direct linear: cond {cond:.1e}, lambda {lam_b@sol[:-1]:.5f}, mu* {mul:.5f}, max a2F error {el:.1e}")

# ---------------- noise: covariance formula against nonlinear Monte Carlo
sig = 1e-5; Jp = np.linalg.pinv(J)
pred = sig*np.array([np.linalg.norm(lam_b@Jp), np.linalg.norm(dmu@Jp)]); out = []
for _ in range(24):
    y = s0["N"] + sig*rng.standard_normal(nd); a, st = a0, s0
    for _ in range(3):
        a = a + lsq(work.jac(st)[0], y - st["N"]); st = work.solve(a, st)
    out.append([lam_b@a, st["mu"]])
mc = np.std(out, axis=0, ddof=1)
assert np.all(mc > 0.55*pred) and np.all(mc < 1.5*pred)     # 24 samples: 15 percent scatter
print(f"noise {sig:.0e}: std lambda {pred[0]:.2e} (MC {mc[0]:.2e}), std mu* {pred[1]:.2e} (MC {mc[1]:.2e})")
sd = sig*np.linalg.norm(basis@Jp, axis=1)
print(f"noise {sig:.0e}: std a2F at 5, 10 meV {sd[40]:.2e}, {sd[90]:.2e}; largest {sd.max():.2e} at {om[sd.argmax()]:.1f} meV")

# ---------------- truncated window and wrong gap edge
at, stt, rt, n = invert(work, data, starts["flat"], cut, 1e-5)
et = np.abs(basis@at - truth(om)).max()
assert rt < 1e-5 and et > 0.1
print(f"truncated window: {n} its, rms {rt:.1e}, lambda {lam_b@at:.4f}, mu* {stt['mu']:.4f}, max a2F error {et:.3f}")
bad = Model(cen, wid, 1.01*d0, 1.01*d0+17, 8, 7, xd); sb = bad.solve(af)
aw, sw, rw, n = invert(bad, data, af, full, maxit=30)
assert rw > 3*rf
print(f"edge +1% ({bad.d0:.5f} meV): before refit rms {rms(sb['N']-data):.1e}, mu* {sb['mu']:.4f}")
print(f"edge +1% refit: rms {rw:.1e}, lambda {lam_b@aw:.4f}, mu* {sw['mu']:.4f}, max a2F error {np.abs(basis@aw-truth(om)).max():.3f}")
print("W (meV): a2F true, Newton, truncated window, edge +1%")
for k in (20, 40, 60, 80, 90, 100, 120):
    print(f"{om[k]:5.1f}: {truth(om[k]):.4f} {basis[k]@af:.4f} {basis[k]@at:.4f} {basis[k]@aw:.4f}")
print("all tests passed")
```

Running it gives:

```
peaks [5.0, 10.0] meV, widths [1.0, 0.8] meV, heights [1.0, 1.0], mu* 0.12, wc 60.0 meV
data 88 points, w-d0 1.5 to 16.0 meV; basis 25, 2.0-14.0 meV, width 0.5 meV
nodes imag/real: working 140/86, reference 180/334
Faddeeva vs quadrature error 3.4e-12
lambda true 1.45268; d0 1.55751 meV = 18.074 K; Z(d0) 2.36891
c 0.42271 meV, S(wc) 3.52258 meV
w-d0  3.00 meV: D 2.0757+0.0782i meV, N 1.12289, N_BCS 1.06406
w-d0  5.00 meV: D 2.6029+1.0450i meV, N 1.06503, N_BCS 1.02946
w-d0  8.00 meV: D 1.6234+1.4559i meV, N 1.00182, N_BCS 1.01355
w-d0 10.00 meV: D 2.6159+2.5903i meV, N 0.99666, N_BCS 1.00921
w-d0 12.00 meV: D 0.5931+3.7172i meV, N 0.96509, N_BCS 1.00666
w-d0 16.00 meV: D -1.6124+3.4533i meV, N 0.98475, N_BCS 1.00396
Matsubara T 0.0955 meV: max gap difference 4.7e-05 meV
cutoff 150.0 meV: mu* 0.13364, max gap difference 4.2e-05 meV
1/mu*(wc)-1/mu*(wc2) 0.8508; ln(wc2/wc) 0.9163
D(i nu), nu=1,2,5 meV: solver [1.4981  1.45074 1.19559] from N [1.4981  1.45074 1.19559] meV
g(1)-g(5) dispersion error 6.1e-07; mu* for real-axis cutoff 0.11796
max|J| 0.1159, FD error 3.3e-10; max|dmu/da| 0.1709, FD error 9.4e-11
singular values full: 4.68e-01 to 1.14e-03; window to 7.0 meV (34 pts): 4.12e-01 to 3.33e-17
basis projection: max a2F error 5.9e-05, lambda 1.45256, mu* 0.12000
Newton start 1.1*a: mu* 0.17362
Newton rms residuals 2.9e-03 1.2e-04 2.1e-07 1.6e-12 order 1.97
start flat: lambda 1.609, mu* 0.119; 7 its, a2F error 1.6e-08, mu* error 8.5e-11
start weak: lambda 0.858, mu* -0.076; 7 its, a2F error 5.1e-08, mu* error 9.6e-11
start one peak: lambda 1.360, mu* 0.153; 7 its, a2F error 3.6e-08, mu* error 3.1e-10
start random: lambda 1.706, mu* 0.128; 8 its, a2F error 4.2e-09, mu* error 4.8e-11
reference inversion: 7 its, rms 1.5e-06, lambda 1.45253, mu* 0.11998, max a2F error 5.1e-05
direct linear: cond 4.7e+02, lambda 1.45259, mu* 0.12000, max a2F error 5.4e-05
noise 1e-05: std lambda 1.01e-04 (MC 1.17e-04), std mu* 2.73e-05 (MC 3.00e-05)
noise 1e-05: std a2F at 5, 10 meV 1.38e-04, 2.37e-04; largest 2.49e-04 at 9.0 meV
truncated window: 4 its, rms 5.0e-06, lambda 1.4661, mu* 0.1280, max a2F error 0.678
edge +1% (1.57308 meV): before refit rms 1.3e-03, mu* 0.1166
edge +1% refit: rms 8.8e-04, lambda 1.4446, mu* 0.1085, max a2F error 0.034
W (meV): a2F true, Newton, truncated window, edge +1%
  3.0: 0.1353 0.1354 0.1379 0.1465
  5.0: 1.0000 1.0000 1.0130 0.9844
  7.0: 0.1362 0.1362 0.1839 0.1366
  9.0: 0.4582 0.4582 0.2892 0.4674
 10.0: 1.0000 1.0000 0.3215 0.9871
 11.0: 0.4578 0.4578 0.3363 0.4419
 13.0: 0.0009 0.0009 0.3487 -0.0017
all tests passed
```
